**Six Cartesian d Gaussians: five d functions and one s function**

The program examines the six quadratic Gaussians with exponent \(a\), whose combination \(r^2e^{-ar^2}\) is an s function; \(b\) denotes the exponent of an ordinary s Gaussian. It asserts that \(L^2\) has the eigenvalue \(6\hbar^2\) five times and zero once. For one electron with \(Z=1\), it asserts that five d functions leave the s energy unchanged, and that six lower it for \(a=1\,a_0^{-2}\) but not when \(a\) equals the optimal \(b\). It compares the overlap formulas with quadrature and with molecular-integral matrices, and asserts the \(h^4\) and \(h^6\) scaling for two s Gaussians with exponents \(ae^{\pm h}\). For Hartree–Fock rubidium, the output shows a Cartesian lowering of 1.719 hartree with a sparse s set and 0.0063 hartree with a dense one. In the sparse case, five d functions plus explicit s functions reproduce 99.998% of the lowering. The smallest s-space overlap eigenvalue in the dense case falls from \(2.0\times10^{-3}\) to \(7.0\times10^{-9}\) when the extra s functions are included.

## Numerical check

```python
"""Six Cartesian d Gaussians = five d functions + one s function.

Result under test: the sum (x^2+y^2+z^2) exp(-a r^2) = r^2 exp(-a r^2)
has l = 0. It can lower an atomic energy through the s space alone, and it
is nearly contained in a dense set of ordinary s Gaussians exp(-b r^2).
Symbols: a = d exponent, b = s exponent (both in bohr^-2), r in bohr,
energies in hartree. "Extra s" means the function r^2 exp(-a r^2).
R = squared norm of the part of a normalized extra s outside an s set.
"""
import numpy as np
import sympy as sp
from scipy import constants, integrate, optimize
from scipy.linalg import eigh
from scipy.special import gamma
from pyscf import gto, scf

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]

# ---- angular momentum content of the six Cartesian functions ----
x, y, z = sp.symbols("x y z", real=True)
a_sym = sp.symbols("a", positive=True)
radial = sp.exp(-a_sym * (x**2 + y**2 + z**2))
monomials = [x**2, y**2, z**2, x*y, x*z, y*z]


def l_squared(f):
    """L^2 / hbar^2 applied through first-order rotation operators."""
    total = 0
    for u, v in ((y, z), (z, x), (x, y)):
        g = u * sp.diff(f, v) - v * sp.diff(f, u)
        total -= u * sp.diff(g, v) - v * sp.diff(g, u)
    return total


columns = []
for mono in monomials:
    image = sp.Poly(sp.expand(sp.simplify(l_squared(mono*radial)/radial)),
                    x, y, z)
    columns.append([image.coeff_monomial(m) for m in monomials])
l2_matrix = sp.Matrix(columns).T
l2_values = l2_matrix.eigenvals()
assert l2_values == {sp.Integer(6): 5, sp.Integer(0): 1}
assert l2_matrix * sp.Matrix([1, 1, 1, 0, 0, 0]) == sp.zeros(6, 1)
print("L^2 eigenvalue 6 hbar^2: multiplicity", l2_values[sp.Integer(6)])
print("L^2 eigenvalue 0: multiplicity", l2_values[sp.Integer(0)])


# ---- one electron in the field of a unit charge ----
def build(symbol, shells, cart, charge=0, spin=1):
    return gto.M(atom=symbol + " 0 0 0", basis={symbol: shells},
                 cart=cart, charge=charge, spin=spin, verbose=0)


def one_electron_energy(shells, cart):
    mol = build("H", shells, cart)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)[0]


def moment(n, p):
    """Integral of r^n exp(-p r^2) over all space."""
    return 2*np.pi*gamma((n + 3)/2) / p**((n + 3)/2)


def secular_matrices(a, b):
    p = a + b
    s = np.array([[moment(0, 2*b), moment(2, p)],
                  [moment(2, p), moment(4, 2*a)]])
    h_ss = 2*b**2*moment(2, 2*b) - moment(-1, 2*b)
    h_sc = -2*b*moment(2, p) + 2*a*b*moment(4, p) - moment(1, p)
    h_cc = (2*moment(2, 2*a) - 4*a*moment(4, 2*a)
            + 2*a**2*moment(6, 2*a) - moment(3, 2*a))
    return np.array([[h_ss, h_sc], [h_sc, h_cc]]), s


b_opt = 8/(9*np.pi)
s_shell = [[0, [b_opt, 1.0]]]
e_s = one_electron_energy(s_shell, False)
assert abs(e_s + 4/(3*np.pi)) < 1e-10
print(f"Model Z=1: optimal s exponent = {b_opt:.6f} bohr^-2")
print(f"Model energy, s only = {e_s:.6f} hartree")
for a_d in (1.0, b_opt):
    shells = s_shell + [[2, [a_d, 1.0]]]
    e_five = one_electron_energy(shells, False)
    e_six = one_electron_energy(shells, True)
    h2, s2 = secular_matrices(a_d, b_opt)
    e_formula = eigh(h2, s2, eigvals_only=True)[0]
    coupling = (h2[0, 1] - e_s*s2[0, 1])/np.sqrt(s2[0, 0]*s2[1, 1])
    assert abs(e_five - e_s) < 1e-10
    assert abs(e_six - e_formula) < 1e-9
    if a_d == 1.0:
        assert e_six < e_s - 0.01
        h_norm = h2/np.sqrt(np.outer(np.diag(s2), np.diag(s2)))
        s_norm = s2[0, 1]/np.sqrt(s2[0, 0]*s2[1, 1])
        print(f"Normalized S_sc at a=1: {s_norm:.6f}")
        print(f"Normalized H_sc at a=1: {h_norm[0, 1]:.6f} hartree")
        print(f"Normalized H_cc at a=1: {h_norm[1, 1]:.6f} hartree")
    else:
        assert abs(e_six - e_s) < 1e-9 and abs(coupling) < 1e-10
    print(f"d exponent {a_d:.6f} bohr^-2: five d {e_five:.6f}, "
          f"six d {e_six:.6f} hartree")
    print(f"  normalized coupling = {abs(coupling):.6f} hartree, "
          f"lowering = {abs(e_s - e_six):.6f} hartree")


# ---- overlaps in the s channel ----
def channel_overlap(s_exp, d_exp):
    """Normalized s Gaussians first, normalized extra s functions last."""
    s_exp, d_exp = np.asarray(s_exp), np.asarray(d_exp)

    def q(u, v):
        return 2*np.sqrt(np.outer(u, v))/np.add.outer(u, v)

    ss = q(s_exp, s_exp)**1.5
    sc = (6*d_exp[None, :]/(np.sqrt(15)*np.add.outer(s_exp, d_exp))
          * q(s_exp, d_exp)**1.5)
    cc = q(d_exp, d_exp)**3.5
    return np.block([[ss, sc], [sc.T, cc]])


def residuals(overlap, n_s):
    ss, sc = overlap[:n_s, :n_s], overlap[:n_s, n_s:]
    return 1 - np.sum(sc*np.linalg.solve(ss, sc), axis=0)


def quadrature_overlap(b):
    """Overlap of extra s (a=1) and s (b), from radial quadrature."""
    def radial_integral(f):
        return integrate.quad(f, 0, np.inf, epsabs=1e-12)[0]
    cross = radial_integral(lambda r: r**4*np.exp(-(1 + b)*r*r))
    n_c = radial_integral(lambda r: r**6*np.exp(-2*r*r))
    n_s = radial_integral(lambda r: r**2*np.exp(-2*b*r*r))
    return cross/np.sqrt(n_c*n_s)


best = optimize.minimize_scalar(lambda b: -quadrature_overlap(b),
                                bounds=(0.05, 2.0), method="bounded")
assert abs(best.x - 3/7) < 1e-3
assert abs(-best.fun - channel_overlap([3/7], [1.0])[0, 1]) < 1e-7
print(f"Best single s exponent / d exponent = {best.x:.4f}")
print(f"Overlap there = {-best.fun:.5f}, squared = {best.fun**2:.5f}")
print(f"Overlap at equal exponents = {quadrature_overlap(1.0):.5f}")

pair_r, pair_eig = [], []
for h in (0.1, 0.05):
    pair = channel_overlap([np.exp(-h), np.exp(h)], [1.0])
    pair_r.append(residuals(pair, 2)[0])
    pair_eig.append(np.linalg.eigvalsh(pair)[0])
    k = np.linalg.solve(pair[:2, :2], pair[:2, 2])
    assert pair_eig[-1] <= pair_r[-1]/(1 + k @ k)*(1 + 1e-6)
    print(f"Pair a exp(+-h), h={h}: R = {pair_r[-1]:.3e}, "
          f"smallest eigenvalue = {pair_eig[-1]:.3e}")
assert abs(pair_r[0]/pair_r[1]/16 - 1) < 0.05
assert abs(pair_eig[0]/pair_eig[1]/64 - 1) < 0.05
print(f"Halving h: R falls by {pair_r[0]/pair_r[1]:.2f}, "
      f"eigenvalue by {pair_eig[0]/pair_eig[1]:.2f}")


# ---- neutral Rb, restricted open-shell Hartree-Fock ----
def shells_of(l, exponents):
    return [[l, [float(e), 1.0]] for e in exponents]


def solve_rb(mol, start):
    mf = scf.ROHF(mol)
    mf.conv_tol = 1e-8
    mf.max_cycle = 100
    mf.kernel(dm0=start)
    assert mf.converged
    return mf


def ion_start(shells):
    """Rb+ orbitals plus one electron in the lowest empty orbital."""
    ion = scf.RHF(build("Rb", shells, False, charge=1, spin=0))
    ion.kernel()
    assert ion.converged
    c = ion.mo_coeff
    return np.array([c[:, :19] @ c[:, :19].T, c[:, :18] @ c[:, :18].T])


def electrons_by_l(mf):
    mol = mf.mol
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    population = np.sum(dm*mol.intor("int1e_ovlp"), axis=1)
    loc, count = mol.ao_loc_nr(), np.zeros(3)
    for i in range(mol.nbas):
        count[mol.bas_angular(i)] += population[loc[i]:loc[i + 1]].sum()
    return count


def channel_from_integrals(mol):
    """s-channel overlap taken from the Cartesian integral matrix."""
    loc, s_cols, c_cols, s_exp, d_exp = mol.ao_loc_nr(), [], [], [], []
    for i in range(mol.nbas):
        col = np.zeros(mol.nao_nr())
        if mol.bas_angular(i) == 0:
            col[loc[i]] = 1
            s_cols.append(col)
            s_exp.append(mol.bas_exp(i)[0])
        elif mol.bas_angular(i) == 2:
            col[loc[i] + np.array([0, 3, 5])] = 1   # xx, yy, zz
            c_cols.append(col)
            d_exp.append(mol.bas_exp(i)[0])
    t = np.array(s_cols + c_cols).T
    m = t.T @ mol.intor("int1e_ovlp") @ t
    norm = np.sqrt(np.diag(m))
    return m/np.outer(norm, norm), s_exp, d_exp


p_exp = 0.06*3.0**np.arange(11)
d_exp = 0.4*2.8**np.arange(7)
print(f"Rb p set: {len(p_exp)} exponents, {p_exp[0]:.2f} to "
      f"{p_exp[-1]:.1f} bohr^-2, ratio {p_exp[1]/p_exp[0]:.1f}")
print(f"Rb d set: {len(d_exp)} exponents, {d_exp[0]:.2f} to "
      f"{d_exp[-1]:.1f} bohr^-2, ratio {d_exp[1]/d_exp[0]:.1f}")
lowering, smallest = {}, {}
for name, ratio, n_s in (("sparse", 4.0, 13), ("dense", 2.5, 19)):
    s_exp = 0.02*ratio**np.arange(n_s)
    shells = (shells_of(0, s_exp) + shells_of(1, p_exp)
              + shells_of(2, d_exp))
    mol_sph = build("Rb", shells, False)
    mol_cart = build("Rb", shells, True)
    sph = solve_rb(mol_sph, ion_start(shells))
    count = electrons_by_l(sph)
    assert np.allclose(count, [9, 18, 10], atol=1e-5)
    dm_sph = np.asarray(sph.make_rdm1())

    to_cart = mol_cart.cart2sph_coeff()
    start = np.array([to_cart @ d @ to_cart.T for d in dm_sph])
    trial_energy = scf.ROHF(mol_cart).energy_tot(start)
    assert abs(trial_energy - sph.e_tot) < 1e-5
    cart = solve_rb(mol_cart, start)
    lowering[name] = sph.e_tot - cart.e_tot
    assert lowering[name] > -1e-6

    measured, s_list, d_list = channel_from_integrals(mol_cart)
    formula = channel_overlap(s_list, d_list)
    assert np.max(np.abs(measured - formula)) < 1e-10
    eig_s = np.linalg.eigvalsh(formula[:n_s, :n_s])[0]
    smallest[name] = np.linalg.eigvalsh(formula)[0]
    r_min = residuals(formula, n_s).min()
    assert 0 < smallest[name] < eig_s and smallest[name] <= r_min

    print(f"Rb {name} s set: {n_s} exponents, {s_exp[0]:.2f} to "
          f"{s_exp[-1]:.3e} bohr^-2, ratio {ratio}")
    print(f"  functions: spherical {mol_sph.nao_nr()}, "
          f"Cartesian {mol_cart.nao_nr()}")
    print("  electrons in s, p, d: "
          + ", ".join(f"{n:.3f}" for n in count))
    print(f"  E spherical = {sph.e_tot:.5f} hartree")
    print(f"  E Cartesian = {cart.e_tot:.5f} hartree")
    print(f"  lowering = {lowering[name]:.6f} hartree "
          f"= {lowering[name]*HARTREE_EV:.5f} eV")
    print(f"  smallest s-channel eigenvalue: s only {eig_s:.3e}, "
          f"with extra s {smallest[name]:.3e}")
    print(f"  smallest R of one extra s = {r_min:.3e}")

    if name == "sparse":
        # Five d per shell plus explicit s functions: differences of two
        # close s Gaussians, which approach r^2 exp(-a r^2).
        step = 0.01
        explicit = []
        for a in d_exp:
            low, high = float(a*np.exp(-step)), float(a*np.exp(step))
            explicit.append([0, [high, -high**-0.75], [low, low**-0.75]])
        mol_exp = build("Rb", shells + explicit, False)
        cross = gto.intor_cross("int1e_ovlp", mol_exp, mol_sph)
        proj = np.linalg.solve(mol_exp.intor("int1e_ovlp"), cross)
        dm_exp = np.array([proj @ d @ proj.T for d in dm_sph])
        imitation = solve_rb(mol_exp, dm_exp)
        assert lowering[name] > 1e-4
        # The finite step leaves a small error in the imitated functions.
        assert abs(imitation.e_tot - cart.e_tot) < 0.03*lowering[name]
        print(f"  E five d + explicit s = {imitation.e_tot:.5f} hartree")
        print(f"  its lowering / Cartesian lowering = "
              f"{(sph.e_tot - imitation.e_tot)/lowering[name]:.5f}")

assert lowering["dense"] < lowering["sparse"]
assert smallest["dense"] < smallest["sparse"]
print(f"Lowering ratio, sparse/dense = "
      f"{lowering['sparse']/lowering['dense']:.1f}")
print("verified")
```

It prints:

```
L^2 eigenvalue 6 hbar^2: multiplicity 5
L^2 eigenvalue 0: multiplicity 1
Model Z=1: optimal s exponent = 0.282942 bohr^-2
Model energy, s only = -0.424413 hartree
Normalized S_sc at a=1: 0.911814
Normalized H_sc at a=1: -0.287432 hartree
Normalized H_cc at a=1: 0.248923 hartree
d exponent 1.000000 bohr^-2: five d -0.424413, six d -0.444429 hartree
  normalized coupling = 0.099554 hartree, lowering = 0.020016 hartree
d exponent 0.282942 bohr^-2: five d -0.424413, six d -0.424413 hartree
  normalized coupling = 0.000000 hartree, lowering = 0.000000 hartree
Best single s exponent / d exponent = 0.4286
Overlap there = 0.95151, squared = 0.90537
Overlap at equal exponents = 0.77460
Pair a exp(+-h), h=0.1: R = 1.064e-05, smallest eigenvalue = 1.937e-07
Pair a exp(+-h), h=0.05: R = 6.668e-07, smallest eigenvalue = 3.102e-09
Halving h: R falls by 15.96, eigenvalue by 62.45
Rb p set: 11 exponents, 0.06 to 3542.9 bohr^-2, ratio 3.0
Rb d set: 7 exponents, 0.40 to 192.8 bohr^-2, ratio 2.8
Rb sparse s set: 13 exponents, 0.02 to 3.355e+05 bohr^-2, ratio 4.0
  functions: spherical 81, Cartesian 88
  electrons in s, p, d: 9.000, 18.000, 10.000
  E spherical = -2935.77253 hartree
  E Cartesian = -2937.49126 hartree
  lowering = 1.718733 hartree = 46.76912 eV
  smallest s-channel eigenvalue: s only 3.969e-02, with extra s 2.553e-05
  smallest R of one extra s = 2.214e-03
  E five d + explicit s = -2937.49122 hartree
  its lowering / Cartesian lowering = 0.99998
Rb dense s set: 19 exponents, 0.02 to 2.910e+05 bohr^-2, ratio 2.5
  functions: spherical 87, Cartesian 94
  electrons in s, p, d: 9.000, 18.000, 10.000
  E spherical = -2938.03538 hartree
  E Cartesian = -2938.04166 hartree
  lowering = 0.006277 hartree = 0.17082 eV
  smallest s-channel eigenvalue: s only 1.983e-03, with extra s 7.036e-09
  smallest R of one extra s = 1.156e-04
Lowering ratio, sparse/dense = 273.8
verified
```
